# Why Periodic Superlattice Calculations Have Zero Average but Nonzero Layer Fields: a program that tests the result

```python
"""Layer fields in a periodic insulating superlattice.

Result under test: a periodic electrostatic potential makes the thickness-weighted
mean field zero, while each layer i carries E_i = (Pmean - P_i)/eps0.
P_i: layer polarization, Pmean: its thickness-weighted mean, D = eps0*E_i + P_i.
Part 1 solves a one-dimensional Kohn-Sham model (atomic units, Hartree plus
local exchange). There eps0 = 1/(4 pi), and A is polar and B is nonpolar.
Part 2 treats a ferroelectric/paraelectric pair in SI units.
"""
import numpy as np
from scipy.linalg import eigh
from scipy.optimize import root, minimize
from scipy.constants import epsilon_0 as eps0, physical_constants as pc

# ---------- Part 1: microscopic periodic calculation ----------
cells_a, cells_b = 6, 10
cells = cells_a + cells_b
cell_length, points_per_cell, area = 7.5, 15, 30.0
length, points = cells * cell_length, cells * points_per_cell
step = length / points
z = np.arange(points) * step
k = 2 * np.pi * np.fft.fftfreq(points, step)
kinetic = np.fft.ifft((k**2 / 2)[:, None] * np.fft.fft(np.eye(points), axis=0),
                      axis=0).real
kinetic = (kinetic + kinetic.T) / 2
cell_centres = (np.arange(cells) + 0.5) * cell_length
half_bond, width = 1.25, 0.8


def bump(centre):
    distance = (z - centre + length / 2) % length - length / 2
    return np.exp(-distance**2 / (2 * width**2))


left = np.array([bump(c - half_bond) for c in cell_centres])
right = np.array([bump(c + half_bond) for c in cell_centres])
ions = (left + right).sum(axis=0) / (np.sqrt(2 * np.pi) * width)


def electrostatic_energy_of_electron(density):
    """Periodic Poisson solution; the undetermined k=0 part is set to zero."""
    source = np.fft.fft(density - ions)
    potential = np.zeros(points, complex)
    potential[1:] = 4 * np.pi * source[1:] / (area * k[1:]**2)
    return np.fft.ifft(potential).real


def self_consistent(depth, asymmetry, probe=0.0, start=None):
    wells = -((depth + asymmetry) @ left + (depth - asymmetry) @ right)
    density = ions.copy() if start is None else start.copy()
    for _ in range(400):
        v_es = electrostatic_energy_of_electron(density)
        exchange = -np.cbrt(3 * density / (np.pi * area))
        levels, states = eigh(kinetic + np.diag(wells + v_es + exchange + probe),
                              subset_by_index=[0, cells])
        occupied = states[:, :cells]
        new = 2 * (occupied**2).sum(axis=1) / step
        if np.max(np.abs(new - density)) < 1e-9:
            return density, v_es, levels[cells] - levels[cells - 1], occupied
        density += 0.3 * (new - density)
    raise RuntimeError("self-consistency not reached")


def cell_polarizations(occupied):
    """Wannier centres from the periodic position operator, one per cell."""
    phase = np.exp(2j * np.pi * z / length)
    eigenvalues = np.linalg.eigvals(occupied.T @ (phase[:, None] * occupied))
    centres = np.sort((np.angle(eigenvalues) % (2 * np.pi)) * length / (2 * np.pi))
    assert np.max(np.abs(centres - cell_centres)) < 1.0
    return -2 * (centres - cell_centres) / (area * cell_length)


def field_between(v_es, first, last):
    means = v_es.reshape(cells, points_per_cell).mean(axis=1)
    return (means[last] - means[first]) / ((last - first) * cell_length)


depth_a, depth_b, delta = 0.90, 1.05, 0.01
is_a = np.arange(cells) < cells_a
_, v_super, gap_super, occ_super = self_consistent(
    np.where(is_a, depth_a, depth_b), np.where(is_a, delta, 0.0))
pol = cell_polarizations(occ_super)
pol_a = pol[1:cells_a - 1].mean()
pol_b = pol[cells_a + 1:cells - 1].mean()
field_a = field_between(v_super, 1, cells_a - 2)
field_b = field_between(v_super, cells_a + 1, cells - 2)
drop_a = field_a * cells_a * cell_length
drop_b = field_b * cells_b * cell_length

probe_size = 0.002
probe = probe_size * np.cos(2 * np.pi * z / length)
permittivity, bulk_pol, bulk_field = [], [], []
for depth, asymmetry in ((depth_a, delta), (depth_b, 0.0)):
    d, s = np.full(cells, depth), np.full(cells, asymmetry)
    n_bulk, v_bulk, gap_bulk, occ_bulk = self_consistent(d, s)
    _, v_probe, _, _ = self_consistent(d, s, probe, n_bulk)
    induced = 2 * np.fft.fft(v_probe - v_bulk)[1].real / points
    permittivity.append(probe_size / (probe_size + induced))
    bulk_pol.append(cell_polarizations(occ_bulk).mean())
    bulk_field.append(field_between(v_bulk, 1, cells - 2))
eps_a, eps_b = permittivity
predicted_a = -4 * np.pi * bulk_pol[0] / (eps_a + eps_b * cells_a / cells_b)

# The electrons stay insulating and the field in the layers is really there.
assert gap_super > 0.05 and abs(drop_a) < gap_super
assert abs(field_a) > 1e-5 and field_a * field_b < 0
# Interface steps may leave a small remainder in layers a few cells thick.
assert abs(drop_a + drop_b) < 0.05 * abs(drop_a)
# Continuity of D; finite supercell length slightly shifts the Wannier centres.
assert abs((field_a - field_b) / (-4 * np.pi * (pol_a - pol_b)) - 1) < 0.02
# Bulk data predict the layer field, up to interface and finite-wavelength terms.
assert abs(field_a / predicted_a - 1) < 0.05
# A uniform polar crystal has polarization but no macroscopic field.
assert abs(bulk_pol[0]) > 1e-5 and abs(bulk_field[0]) < 1e-3 * abs(field_a)

# ---------- Part 2: ferroelectric/paraelectric example ----------
p_spont, chi_f, chi_s, hardening = 0.25, 100.0, 300.0, 6e9
thick_f, thick_s = 4e-9, 2e-9
period = thick_f + thick_s


def field_f(p):
    return p / (2 * eps0 * chi_f) * (p**2 / p_spont**2 - 1)


def field_s(p, chi):
    return p / (eps0 * chi) + hardening * p**3


def solve_layers(lf, ls, chi=chi_s):
    def mismatch(x):
        pf, ps = x * p_spont
        mean = (lf * pf + ls * ps) / (lf + ls)
        return np.array([eps0 * field_f(pf) - (mean - pf),
                         eps0 * field_s(ps, chi) - (mean - ps)]) / p_spont
    answer = root(mismatch, [0.8, 0.8], tol=1e-13)
    assert np.max(np.abs(mismatch(answer.x))) < 1e-11
    pf, ps = answer.x * p_spont
    assert pf > 0.2 * p_spont
    return pf, ps, field_f(pf), field_s(ps, chi)


def energy_f(p):
    return p**2 / (4 * eps0 * chi_f) * (p**2 / (2 * p_spont**2) - 1)


def energy_s(p):
    return p**2 / (2 * eps0 * chi_s) + hardening * p**4 / 4


pf, ps, ef, es = solve_layers(thick_f, thick_s)
p_mean = (thick_f * pf + thick_s * ps) / period

# Electrostatic energy by explicit summation over nonzero Fourier components.
m = np.arange(1, 200001)
fourier_weight = 2 * np.sum((np.sin(np.pi * m * thick_f / period) / (np.pi * m))**2)


def total_energy(p1, p2):
    return (thick_f * energy_f(p1) + thick_s * energy_s(p2)
            + period * fourier_weight * (p1 - p2)**2 / (2 * eps0))


def scaled_energy(x):
    mean, difference = x[0] * p_spont, x[1] * p_spont / 100
    p1 = mean + difference * thick_s / period
    p2 = mean - difference * thick_f / period
    return total_energy(p1, p2) * eps0 * chi_f / (p_spont**2 * period)


best = minimize(scaled_energy, [0.8, 0.3], method="Nelder-Mead",
                options=dict(xatol=1e-8, fatol=1e-16, maxiter=4000, maxfev=4000))
assert abs(best.x[0] * p_spont / p_mean - 1) < 1e-4
assert abs(best.x[1] * p_spont / 100 / (pf - ps) - 1) < 1e-3
assert scaled_energy(best.x) < scaled_energy([0.0, 0.0])

# Finite stack: add the fields of all bound sheets, then short its two ends.
repeats = 5
layer_t = np.tile([thick_f, thick_s], repeats)
layer_p = np.tile([pf, ps], repeats)
edges = np.concatenate([[0], np.cumsum(layer_t)])
sheets = -np.diff(np.concatenate([[0], layer_p, [0]]))
middle = (edges[1:] + edges[:-1]) / 2
open_field = (np.sign(middle[:, None] - edges) @ sheets) / (2 * eps0)
open_mean = np.sum(open_field * layer_t) / edges[-1]
electrode_charge = -eps0 * open_mean
shorted = open_field + electrode_charge / eps0
assert abs(electrode_charge / p_mean - 1) < 1e-9
assert np.allclose(shorted, np.tile([ef, es], repeats), rtol=1e-5)

# Neglected effects, sized with rough inputs.
shift = 0.2e-9
es_shift = solve_layers(thick_f - shift, thick_s + shift)[3]
chi_cold = 2 * chi_s
es_cold = solve_layers(thick_f, thick_s, chi_cold)[3]
gap_volts, wall_energy, domain_width = 2.0, 0.010, 4e-9
drop_s = es * thick_s
critical_period = period * gap_volts / drop_s
assert drop_s < gap_volts
penalty = total_energy(pf, ps) - thick_f * energy_f(p_spont)
wall_cost = wall_energy * thick_f / domain_width

# ---------- Printed numbers ----------
bohr_nm = pc["Bohr radius"][0] * 1e9
hartree_ev = pc["Hartree energy in eV"][0]
au_field = pc["atomic unit of electric field"][0] / 1e8
au_pol = pc["elementary charge"][0] / pc["Bohr radius"][0]**2 * 100


def show(label, value, unit="", digits=3):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


print("MICROSCOPIC KOHN-SHAM MODEL")
print(f"cells in A, B: {cells_a}, {cells_b}")
show("cell length", cell_length * bohr_nm, "nm")
show("Kohn-Sham gap of superlattice", gap_super * hartree_ev, "eV")
show("bulk A polarization at zero field", bulk_pol[0] * au_pol, "uC/cm2", 4)
show("bulk A macroscopic field", abs(bulk_field[0]) * au_field, "MV/cm", 5)
show("relative permittivity A", eps_a)
show("relative permittivity B", eps_b)
show("polarization in layer A", pol_a * au_pol, "uC/cm2", 4)
show("polarization in layer B", pol_b * au_pol, "uC/cm2", 4)
show("field in layer A", field_a * au_field, "MV/cm")
show("field in layer B", field_b * au_field, "MV/cm")
show("field in A predicted from bulk data", predicted_a * au_field, "MV/cm")
show("field difference A-B from potential", (field_a - field_b) * au_field, "MV/cm")
show("field difference A-B from Wannier centres",
     -4 * np.pi * (pol_a - pol_b) * au_field, "MV/cm")
show("field times thickness, A", drop_a * hartree_ev, "V", 4)
show("field times thickness, B", drop_b * hartree_ev, "V", 4)
print("FERROELECTRIC/PARAELECTRIC EXAMPLE")
show("ferroelectric thickness", thick_f * 1e9, "nm", 1)
show("paraelectric thickness", thick_s * 1e9, "nm", 1)
show("ferroelectric zero-field polarization", p_spont * 100, "uC/cm2", 1)
show("ferroelectric susceptibility at that polarization", chi_f, "", 0)
show("paraelectric low-field susceptibility", chi_s, "", 0)
print(f"paraelectric hardening coefficient: {hardening:.1e} V m5/C3")
show("ferroelectric polarization", pf * 100, "uC/cm2")
show("paraelectric polarization", ps * 100, "uC/cm2")
show("polarization difference", (pf - ps) * 100, "uC/cm2", 4)
show("mean polarization = D", p_mean * 100, "uC/cm2")
show("ferroelectric field", ef / 1e8, "MV/cm")
show("paraelectric field", es / 1e8, "MV/cm")
show("field times thickness, ferroelectric", ef * thick_f, "V", 4)
show("field times thickness, paraelectric", drop_s, "V", 4)
show("mean field of isolated stack, same P", open_mean / 1e8, "MV/cm", 1)
show("electrode charge that shorts the stack", electrode_charge * 100, "uC/cm2")
print("SIZE OF NEGLECTED EFFECTS")
show("assumed shift of layer thickness", shift * 1e9, "nm", 1)
show("paraelectric field after this shift", es_shift / 1e8, "MV/cm")
show("alternative paraelectric susceptibility", chi_cold, "", 0)
show("paraelectric field with it", es_cold / 1e8, "MV/cm")
show("assumed rough semilocal gap", gap_volts, "eV", 1)
show("period at which drop reaches gap", critical_period * 1e9, "nm", 1)
show("single-domain energy above bulk polar state", penalty * 1e3, "mJ/m2", 1)
show("assumed rough domain-wall energy", wall_energy * 1e3, "mJ/m2", 1)
show("assumed domain width", domain_width * 1e9, "nm", 1)
show("wall cost per superlattice area", wall_cost * 1e3, "mJ/m2", 1)
print("every check passed")
```

Output:

```
MICROSCOPIC KOHN-SHAM MODEL
cells in A, B: 6, 10
cell length: 0.397 nm
Kohn-Sham gap of superlattice: 3.664 eV
bulk A polarization at zero field: 1.6560 uC/cm2
bulk A macroscopic field: 0.00000 MV/cm
relative permittivity A: 1.806
relative permittivity B: 1.735
polarization in layer A: 1.1864 uC/cm2
polarization in layer B: 0.2567 uC/cm2
field in layer A: -6.555 MV/cm
field in layer B: 3.932 MV/cm
field in A predicted from bulk data: -6.570 MV/cm
field difference A-B from potential: -10.487 MV/cm
field difference A-B from Wannier centres: -10.500 MV/cm
field times thickness, A: -1.5609 V
field times thickness, B: 1.5605 V
FERROELECTRIC/PARAELECTRIC EXAMPLE
ferroelectric thickness: 4.0 nm
paraelectric thickness: 2.0 nm
ferroelectric zero-field polarization: 25.0 uC/cm2
ferroelectric susceptibility at that polarization: 100
paraelectric low-field susceptibility: 300
paraelectric hardening coefficient: 6.0e+09 V m5/C3
ferroelectric polarization: 17.768 uC/cm2
paraelectric polarization: 17.636 uC/cm2
polarization difference: 0.1319 uC/cm2
mean polarization = D: 17.724 uC/cm2
ferroelectric field: -0.497 MV/cm
paraelectric field: 0.993 MV/cm
field times thickness, ferroelectric: -0.1986 V
field times thickness, paraelectric: 0.1986 V
mean field of isolated stack, same P: -200.2 MV/cm
electrode charge that shorts the stack: 17.724 uC/cm2
SIZE OF NEGLECTED EFFECTS
assumed shift of layer thickness: 0.2 nm
paraelectric field after this shift: 0.901 MV/cm
alternative paraelectric susceptibility: 600
paraelectric field with it: 0.831 MV/cm
assumed rough semilocal gap: 2.0 eV
period at which drop reaches gap: 60.4 nm
single-domain energy above bulk polar state: 23.4 mJ/m2
assumed rough domain-wall energy: 10.0 mJ/m2
assumed domain width: 4.0 nm
wall cost per superlattice area: 10.0 mJ/m2
every check passed
```
